Specific heat and electron count from two-dimensional Fermi sheets

**Problem**

A layered metal has one conducting plane per formula unit, with a square in-plane cell of side a. Its Fermi surface consists of closed sheets that do not depend on k_z, the wavevector component along the layer normal. Each sheet is spin-degenerate and encloses an area A(ε) of k-space at energy ε. Its cyclotron mass is defined as

m = (ħ²/2π)|dA/dε| at the Fermi level.

At low temperature the electronic heat capacity per mole of formula units is C = γT.

(a) Show that each sheet contributes πk_B²N_A a²m/(3ħ²) to γ, whatever its shape and whether it holds electrons or holes.

(b) Relate the frequency F of the quantum oscillations to A, and find the frequency that would correspond to the full Brillouin zone.

(c) Show how the temperature dependence of the oscillations gives m.

(d) Sr₂RuO₄ has three sheets, called alpha, beta and gamma. Rough measured values are F = 3.0, 13 and 19 kT, with m = 3.3, 7.0 and 16 electron masses m_e, and a = 0.39 nm. Compare the masses with the measured coefficient, roughly 38 mJ/(mol K²).

(e) Compare the frequencies with the number of conduction electrons. Band structure identifies alpha as a hole sheet and the other two as electron sheets.

The symbol γ denotes the heat-capacity coefficient; the sheet of that name is spelled out.

**Hints**

1. For (a), count the states inside the contour before differentiating. No formula for ε(k) is needed. For the heat capacity, follow U − μ₀N, where μ₀ is the chemical potential at T = 0; this removes the effect of its small shift.

2. For (b), the energy spacing of Landau levels is ħeB/m. Convert it into a spacing in area.

3. For (c), a change of energy changes the phase of an oscillation. Average that phase over the thermal window −∂f/∂ε, where f is the Fermi function.

4. For (d) and (e), ask which property of a sheet each check uses. Then ask how far the rounding of the data can move each total.

**Solution**

**(a) From area to heat capacity**

In a plane of unit area, allowed wavevectors have density 1/(2π)². Two spin states make the number of states inside the contour 2A/(2π)². For an electron sheet these are the occupied states of the band. For a hole sheet they are the empty ones, so the occupied number is 2(A_BZ − A)/(2π)², where A_BZ is the area of the zone.

As ε rises, an electron sheet grows and a hole sheet shrinks. The occupied number grows in both cases, and its rate of growth is the density of states per unit area:

(2/(2π)²)|dA/dε| = (1/2π²)(2πm/ħ²) = m/(πħ²).

One formula unit occupies the area a² of its plane, so its density of states is

g = a²m/(πħ²).

The area itself has dropped out; what matters is how fast it changes with energy. The definition of m is also the dynamical one. In a field B normal to the plane, an electron moves along its contour at the rate |dk/dt| = eBv/ħ, where v is its speed. The period is therefore (ħ/eB)∮dk/v. Neighbouring contours with energy difference dε are separated by dε/(ħv), which gives |dA/dε| = ∮dk/(ħv). The period is then ħ²|dA/dε|/(eB) = 2πm/(eB), as for a free particle of mass m.

For the heat capacity we need integrals of the form ∫h(ε)f(ε)dε with a smooth function h. Let H be the integral of h from below the band up to ε. Integration by parts gives ∫H(−∂f/∂ε)dε. The weight is even about μ and has width of order k_BT. With x = (ε − μ)/(k_BT), expand H to second order about μ. The linear term vanishes by symmetry, and

∫hf dε = H(μ) + ½h′(μ)(k_BT)² I + O(T⁴).

The number I is the mean of x² over the thermal weight. Integrating by parts and expanding 1/(eˣ + 1) in powers of e⁻ˣ gives

I = 4∫₀^∞ x dx/(eˣ + 1) = 4(1 − 1/4 + 1/9 − …) = 4(π²/12) = π²/3.

First take h = g(ε). The electron number stays fixed, so

g(μ₀)(μ − μ₀) + (π²/6)(k_BT)²g′(μ₀) = 0

to leading order. The chemical potential thus moves by an amount of order T².

Next take h = g(ε)(ε − μ₀), whose integral is U − μ₀N. The term H(μ) differs from its zero-temperature value by ½g(μ₀)(μ − μ₀)², which is of order T⁴. The derivative at μ₀ is h′(μ₀) = g(μ₀), because the factor ε − μ₀ vanishes there. Since μ₀N is constant,

U(T) = U(0) + (π²/6)g(μ₀)(k_BT)² + O(T⁴).

Differentiation gives the heat capacity per formula unit, (π²/3)k_B²gT. Multiplying by N_A and inserting g, we obtain

γ_sheet = (π²/3)k_B²N_A · a²m/(πħ²) = πk_B²N_A a²m/(3ħ²).

Densities of states add, so the contributions of several sheets add too. A hole sheet adds with a positive sign. If the zone contains several equivalent pockets, each one contributes, although all of them share one frequency.

The temperature must be low enough for g to vary little over a few k_BT. This becomes a severe condition near a saddle point of the band, where g changes rapidly. With interactions, the result is applied to the quasiparticles of a Fermi liquid, and m is their mass, including its enhancement by interactions. The existence of such quasiparticles is an assumption here.

The formula was tested on a non-parabolic square-lattice band with nearest-neighbour hopping t = 0.3 eV and next-nearest-neighbour hopping 0.2t. The total energy at fixed electron number was computed at k_BT = 0.02t and 0.03t. For an electron sheet its rise gives γ = 1.698 mJ/(mol K²), and the contour area gives 1.697. For a hole sheet the two values are 2.458 and 2.455. The differences are below 0.1 percent, the size expected of corrections of relative order (k_BT/t)².

**(b) From frequency to area**

For large quantum numbers, the correspondence principle makes the level spacing equal to ħ times the angular frequency of the classical orbit. The period found in (a) is 2πm/(eB), so Landau levels near the Fermi energy are separated by ħeB/m. The corresponding step in area is

ΔA = |dA/dε| · ħeB/m = (2πm/ħ²)(ħeB/m) = 2πeB/ħ.

The mass cancels. For a simple band the levels lie at

A_n = (2πeB/ħ)(n + ½).

The spacing has just been derived; the offset ½ is the standard semiclassical value for such a band, and it does not affect the frequency. Level n crosses a Fermi contour of area A when

1/B = (2πe/(ħA))(n + ½).

Crossings are equally spaced in 1/B. The frequency is the inverse of that spacing:

F = ħA/(2πe).

The rule was tested by diagonalizing a square-lattice band with nearest-neighbour hopping only in a magnetic field. For the lowest 20 levels at each of two fields, the value of n + ½ inferred from the area is off by at most 0.003.

The square zone has area (2π/a)², so the full-zone frequency is

F_BZ = (ħ/2πe)(4π²/a²) = 2πħ/(ea²) = h/(ea²).

The fraction of the zone enclosed by a sheet is F/F_BZ.

Sr₂RuO₄ is body-centred tetragonal, and successive planes are displaced sideways. This does not change the count. The primitive volume is a²c/2, where c is the height of the conventional cell, so the zone volume is

(2π)³/(a²c/2) = (2π/a)²(4π/c).

That is the volume of a prism with a square base of side 2π/a and height 4π/c. Such prisms fill k-space, with neighbouring columns displaced along k_z. The displacement has no effect on sheets that do not depend on k_z.

**(c) From thermal damping to mass**

The fundamental oscillation has phase 2πF/B = ħA/(eB), up to a constant. An energy change δε changes this phase by

(ħ/eB)(2πm/ħ²)δε = 2πm δε/(ħeB),

apart from a sign that is opposite for holes. At temperature T, put δε = k_BTx and define

X = 2π²k_BTm/(ħeB).

The phase change is then Xx/π. Averaging over the thermal window multiplies the amplitude by

R = ∫ e^{isx} eˣ/(eˣ + 1)² dx, with s = X/π.

Substitute u = eˣ/(eˣ + 1). Then du = eˣdx/(eˣ + 1)² and eˣ = u/(1 − u), so

R = ∫₀¹ u^{is}(1 − u)^{−is} du = Γ(1 + is)Γ(1 − is) = πs/sinh(πs) = X/sinh X.

The integral is a beta function whose denominator Γ(2) equals 1. The same result holds for either sign of s. Fitting R to the amplitude measured at several temperatures and a known field gives m, with no need for the absolute amplitude. The average holds the chemical potential fixed as the field changes. In a clean, strictly two-dimensional sheet with a fixed electron number the chemical potential oscillates with the field, and the amplitude then departs from X/sinh X unless X is large. When several sheets share the chemical potential, X must be large for all of them, because the oscillation driven by a light sheet shifts the phase of a heavy one.

At 0.1 K and 10 T, the factors for alpha, beta and gamma are 0.962, 0.843 and 0.452. At fixed chemical potential, temperature therefore removes about 4, 16 and 55 percent of the respective amplitudes. Here X is about 0.5, 1.0 and 2.4, which is not large, so these factors apply only where disorder or warping suppresses the oscillation of the chemical potential. A single clean sheet with a fixed electron number would give about 0.88 instead of 0.962 at the X of alpha. For small X, R ≈ 1 − X²/6, so the loss at first grows as m². Thermal damping favours the light sheet; scattering damps the oscillations as well and is not included in these factors.

**(d) The three masses and the specific heat**

For m = m_e and a = 0.39 nm, the formula gives 1.498 mJ/(mol K²). Multiplication by the three masses gives, in mJ/(mol K²):

alpha: 3.3 × 1.498 = 4.9
beta: 7.0 × 1.498 = 10.5
gamma: 16 × 1.498 = 24.0

The sum is

γ = 4.9 + 10.5 + 24.0 = 39.4 mJ/(mol K²).

This is about 4 percent above the rough measured value of 38. If each input is moved by half a unit in its last stated digit, the calculated sum ranges from 37.5 to 41.3. The measured value lies inside this interval, so the data show no discrepancy.

The gamma sheet supplies 16/26.3, or 61 percent, of the total. Its mass is responsible, not its size: its area is 19/13 = 1.5 times that of beta, while its contribution is 2.3 times as large.

The comparison also limits what could have been missed. Suppose that rounding is the sole uncertainty, including half a unit in the measured 38. The largest measured value is then 38.5 and the smallest calculated sum is 37.5. A further sheet could supply at most 1.0 mJ/(mol K²), which corresponds to a mass of about 0.7 m_e. This bound rests on rounding alone. If the masses are uncertain by 10 percent, the room grows to about 2.7 m_e, so a light sheet is not excluded, while an undetected sheet as heavy as beta or gamma would not fit. The measured γ must refer to the normal state, with the lattice contribution removed.

**(e) The three frequencies and the electron count**

The full-zone frequency for a = 0.39 nm is 27.19 kT. The area fractions are

alpha: 3.0/27.19 = 0.110
beta: 13/27.19 = 0.478
gamma: 19/27.19 = 0.699

Circles of the same areas would have radii 3.02, 6.28 and 7.60 nm⁻¹. The last is close to the half-width of the zone, π/a = 8.06 nm⁻¹, so a nearly circular gamma sheet would come close to the zone edge; the frequency fixes only the area, not the shape.

The expected number of electrons follows from formal charges. Two Sr²⁺ ions and four O²⁻ ions leave ruthenium as Ru⁴⁺. A neutral Ru atom has eight valence electrons, so four remain, and they occupy three bands derived from the Ru t₂g orbitals. Luttinger's theorem states that interactions in a Fermi liquid leave the total enclosed count unchanged, even though they change the masses.

A filled band holds two electrons per formula unit. The alpha hole sheet leaves 2(1 − 0.110) electrons in its band, while beta and gamma hold twice their area fractions. Hence

n = 2(1 − 0.1103) + 2(0.4781) + 2(0.6988)
= 1.779 + 0.956 + 1.398 = 4.133.

This is 3.3 percent above 4. The rounding interval runs from 4.003 to 4.267 and narrowly excludes 4. Rounding of the stated inputs therefore does not quite account for the excess. Since these inputs are rough values, whose errors may exceed half a unit in the last digit, the result supports the count to a few percent and no better. It does not establish a violation of Luttinger's theorem.

The excess can be restated in terms of frequencies, although this does not tell which input is responsible. The count equals 4 when F_beta + F_gamma − F_alpha = F_BZ. The left side is 13 + 19 − 3.0 = 29.0 kT, which is 1.8 kT above the full-zone frequency.

Frequencies do not reveal whether a sheet holds electrons or holes. Of the eight possible assignments, two give counts near 4: the one used here, with 4.133, and the one in which beta is also a hole sheet, with 4.221. The other six miss 4 by more than 0.5. The first two lie close together because beta fills nearly half of the zone. Changing its character changes n by

2(1 − 0.4781) − 2(0.4781) = 0.088.

With beta as a hole sheet, n = 4 + 2(F_gamma − F_alpha − F_beta)/F_BZ. Moving each input by half a unit in its last digit lets the net frequency range from 1.95 to 4.05 kT and F_BZ from 26.5 to 27.9 kT, so n ranges from 4.14 to 4.31. This interval misses 4 by 0.14, against 0.003 for the electron assignment. The count therefore favours an electron-like beta. Because the errors of these rough inputs may exceed their rounding, the assignment is still taken from the band structure.

The two checks are complementary. Doubling every mass at fixed areas would double γ and leave n unchanged. Changing the areas at fixed masses would leave γ unchanged and would alter n whenever it changes the net frequency F_beta + F_gamma − F_alpha. Agreement in one does not guarantee agreement in the other.

**Variation 1: a sheet with linear dispersion**

Let a single spin-degenerate electron pocket have energy ε = ħvk, measured from the point where the pocket vanishes, with constant speed v. Find γ in terms of its Fermi wavevector k_F.

The area is A = πk² = πε²/(ħ²v²), and therefore

dA/dε = 2πε/(ħ²v²),
m = (ħ²/2π)(2πε/(ħ²v²)) = ε/v² = ħk_F/v.

The cyclotron mass is finite although the dispersion has no curvature along the radius. Inserting it into the general result gives

γ = πk_B²N_A a²k_F/(3ħv).

Here the size of the pocket does matter, because it fixes the mass. Since A = πk_F², the frequency is F = ħk_F²/(2e), and γ grows as √F. For a parabolic band, by contrast, m is constant and γ does not depend on F.

As k_F tends to zero, the linear coefficient vanishes. The temperature range in which C = γT holds shrinks as well, since it requires k_BT ≪ ħvk_F. At k_F = 0 there is no range left, and the low-temperature expansion about a finite Fermi energy cannot be used.

**Variation 2: weak hopping between the planes**

Now let identical planes be stacked directly above one another at distance d, with

ε = ħ²k_∥²/(2m) − 2t_z cos(k_z d), t_z > 0,

where k_∥ is the in-plane wavevector. Find γ and the oscillation frequencies for a field along the layer normal.

At fixed k_z the contour is a circle of area

A(k_z) = πk_∥² = (2πm/ħ²)[ε + 2t_z cos(k_z d)].

First suppose that the Fermi energy satisfies ε_F > 2t_z. A contour then exists at every k_z, and dA/dε = 2πm/ħ² on each of them. The average over k_z leaves the density of states unchanged, so γ keeps its two-dimensional value. The low-temperature condition now also requires k_BT to be small compared with ε_F − 2t_z, the distance to the energy at which the cylinder closes.

The oscillations do change. The phase ħA/(eB) now varies with k_z as z cos(k_z d), where z = 4πm t_z/(ħeB). When z is small, all k_z oscillate nearly in step and a single frequency, mε_F/(ħe), is seen. When z is large, contributions from neighbouring k_z cancel except where A is stationary, which happens at k_z = 0 and k_z = π/d. The two extremal frequencies are

F = (m/(ħe))(ε_F ± 2t_z).

Their separation, 4mt_z/(ħe), measures the hopping between planes. The cosine averages to zero over k_z, so the electron count must use the mean of the two frequencies. Using the larger one would overestimate n.

Now suppose that −2t_z < ε_F < 2t_z. A contour exists where cos(k_z d) > −ε_F/(2t_z), that is, for |k_z|d < θ with

θ = arccos(−ε_F/(2t_z)).

These values fill a fraction θ/π of the k_z range, and

γ = (θ/π) · πk_B²N_A a²m/(3ħ²) = θk_B²N_A a²m/(3ħ²).

At ε_F = 2t_z, θ = π and the two-dimensional value returns. Near the bottom of the band, θ and γ tend to zero. The Fermi surface is then a closed pocket with one extremal contour, at k_z = 0, and the cyclotron mass alone no longer determines the heat capacity. The formula of part (a) therefore depends on the sheet being open along k_z. In this model it survives warping because m is the same at every k_z. For a general open sheet, m in the formula must be replaced by its average over k_z.

The numerical output below gives the band tests, the rounding intervals and the counts for all eight carrier assignments.

Computed results

```
MODEL BAND: t = 0.3 eV, t'/t = 0.2, a = 0.39 nm
electron sheet: Fermi energy -1.0 t, area/zone 0.2895, mass 1.1329 m_e
  electrons per cell 0.5790; mu at kT=0.02t: -1.00018 t
  gamma from energy 1.6977, from mass 1.6968 mJ/(mol K^2)
  damping: thermal average 0.5718, X/sinh X 0.5718
hole sheet: Fermi energy 2.0 t, area/zone 0.1704, mass 1.6394 m_e
  electrons per cell 1.6591; mu at kT=0.02t: 2.00014 t
  gamma from energy 2.4576, from mass 2.4553 mJ/(mol K^2)
  damping: thermal average 0.3428, X/sinh X 0.3428
orbit quantization: largest error in n+1/2, 20 levels: 0.00257
Sr2RuO4, ROUGH INPUTS: a = 0.39 nm
full-zone frequency: 27.19 kT
gamma for one sheet with m = m_e: 1.498 mJ/(mol K^2)
alpha: F 3.0 kT, mass 3.3 m_e, area/zone 0.1103
  mean k_F 3.02 nm^-1, gamma part 4.94 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.962
beta: F 13.0 kT, mass 7.0 m_e, area/zone 0.4781
  mean k_F 6.28 nm^-1, gamma part 10.48 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.843
gamma: F 19.0 kT, mass 16.0 m_e, area/zone 0.6988
  mean k_F 7.60 nm^-1, gamma part 23.96 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.452
sum of masses: 26.3 m_e
gamma sum: 39.4 mJ/(mol K^2), rounding interval 37.5 to 41.3
rough measured gamma: 38 mJ/(mol K^2); sum/measured 1.037
Luttinger count: 4.133, rounding interval 4.003 to 4.267
deviation of count from 4: 3.3 percent
Counts for all carrier signs (alpha, beta, gamma; h=hole):
  eee: 2.574 electrons
  eeh: 1.779 electrons
  ehe: 2.662 electrons
  ehh: 1.867 electrons
  hee: 4.133 electrons
  heh: 3.338 electrons
  hhe: 4.221 electrons
  hhh: 3.426 electrons
```
